**Sharing one metal acceptor among n amide lone pairs**

For n filled lone pairs at energy zero, each coupled with strength β to one empty metal orbital at energy Δ ≥ 0, the π stabilisation is $D_n = 2[\sqrt{\Delta^2/4 + n\beta^2} - \Delta/2]$. The program asserts this formula, with $n\beta^2$ replaced by the sum of the squared couplings, against diagonalisation of the full Hamiltonian for randomly chosen unequal couplings and several gaps. It also asserts that $D_n/n$ falls with n, that $D_n/\sqrt{n}$ is constant for Δ = 0 and rises for Δ > 0, and that the formulas for acceptor population, bond order and local exponent hold. Further assertions cover three lone pairs with three acceptors, the gap below which the root law is good to 10 %, the inductive lowering that cancels the fall, and the small-twist law at low temperature. For Δ = 4 eV and β = 1 eV the output gives totals of 0.472, 0.899 and 1.292 eV for one, two and three ligands, so the share per ligand falls by 8.8 %. Overlap, ligand–ligand coupling, a 45° twist and a charge-dependent acceptor level are each switched on alone; all four lower the three-ligand total, and the twist lowers it most, to 0.690 eV.

## Check in Python

```python
"""
Result under test: n filled lone pairs (energy 0), each coupled by beta to
one empty metal orbital (energy gap >= 0), gain the pi stabilisation
    D_n = 2*(sqrt(gap**2/4 + n*beta**2) - gap/2).
It grows as sqrt(n) exactly only for gap = 0; D_n/n falls for every gap >= 0
when gap and beta do not depend on n. Energies are in eV.
The gain is computed independently by filling the n lowest eigenstates
of the full (n+1)-orbital Hamiltonian with two electrons each.
"""
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar


def hamiltonian(couplings, gap, ligand_coupling=0.0):
    """Lone pairs first, metal acceptor last; in-phase mixing is bonding."""
    n = len(couplings)
    h = np.zeros((n + 1, n + 1))
    h[:n, :n] = -ligand_coupling * (np.ones((n, n)) - np.eye(n))
    h[n, n] = gap
    h[:n, n] = h[n, :n] = -np.asarray(couplings)
    return h


def gain_numeric(couplings, gap, ligand_coupling=0.0, overlap=0.0):
    """Uncoupled filled lone pairs have total energy zero (zero trace)."""
    n = len(couplings)
    metric = np.eye(n + 1)
    metric[:n, n] = metric[n, :n] = overlap
    levels = eigh(hamiltonian(couplings, gap, ligand_coupling), metric,
                  eigvals_only=True)
    return -2.0 * np.sum(levels[:n])


def gain_formula(sum_beta_squared, gap):
    return 2.0 * (np.sqrt(gap**2 / 4 + sum_beta_squared) - gap / 2)


def equal(n, beta):
    return np.full(n, beta)


gap, beta = 4.0, 1.0
counts = np.array([1, 2, 3])
rng = np.random.default_rng(7)

# Closed form against full diagonalisation, for random unequal couplings.
for trial_gap in (0.0, 0.5, 4.0, 15.0):
    for n in range(1, 9):
        unequal = rng.uniform(0.2, 2.0, n)
        assert np.isclose(gain_numeric(unequal, trial_gap),
                          gain_formula(np.sum(unequal**2), trial_gap),
                          rtol=1e-9, atol=1e-10)

# Trends with n, from diagonalisation only.
for trial_gap in (0.0, 0.5, 4.0, 15.0):
    many = np.arange(1, 13)
    gains = np.array([gain_numeric(equal(n, beta), trial_gap) for n in many])
    assert np.all(np.diff(gains) > 0)
    assert np.all(np.diff(gains / many) < 0)
    if trial_gap == 0.0:
        assert np.allclose(gains, 2 * beta * np.sqrt(many), rtol=1e-10)
    else:
        assert np.all(np.diff(gains / np.sqrt(many)) > 0)

# Large-gap limit: linear growth; the next term is of relative size 3e-4.
large_gap = 100.0
assert np.isclose(gain_numeric(equal(3, beta), large_gap),
                  2 * 3 * beta**2 / large_gap, rtol=1e-3)

# Worked example: energies, populations, bond orders and local exponents.
totals = np.array([gain_numeric(equal(n, beta), gap) for n in counts])
degenerate = np.array([gain_numeric(equal(n, beta), 0.0) for n in counts])
marginal = np.diff(np.concatenate(([0.0], totals)))
assert np.all(marginal[1:] < (totals / counts)[1:])
populations, bond_orders, exponents, roots = [], [], [], []
for n in counts:
    _, vectors = eigh(hamiltonian(equal(n, beta), gap))
    occupied = vectors[:, :n]
    density = 2 * occupied @ occupied.T
    root = np.sqrt(gap**2 / 4 + n * beta**2)
    assert np.isclose(density[n, n], 1 - gap / (2 * root), atol=1e-10)
    assert np.allclose(density[:n, n], beta / root, atol=1e-10)
    step = 1e-4
    up = gain_numeric(equal(n, beta * np.exp(step / 2)), gap)
    down = gain_numeric(equal(n, beta * np.exp(-step / 2)), gap)
    slope = (np.log(up) - np.log(down)) / (2 * step)
    assert np.isclose(slope, 0.5 + gap / (4 * root), atol=1e-6)
    populations.append(density[n, n])
    bond_orders.append(density[0, n])
    exponents.append(slope)
    roots.append(root)

# Three acceptors reached through orthogonal coupling vectors: no dilution.
rotation, _ = np.linalg.qr(rng.normal(size=(3, 3)))
three_acceptors = np.block([[np.zeros((3, 3)), -beta * rotation],
                            [-beta * rotation.T, gap * np.eye(3)]])
gain_unshared = -2 * np.sum(np.linalg.eigvalsh(three_acceptors)[:3])
assert np.isclose(gain_unshared, 3 * totals[0], rtol=1e-10)

# Gap at which the n = 3 gain is 90 percent of the root-n value.
root_law = 2 * beta * np.sqrt(3)
gap_90 = brentq(lambda g: gain_numeric(equal(3, beta), g) - 0.9 * root_law,
                0.0, 4.0)
assert np.isclose(gap_90, root_law * np.sinh(-np.log(0.9)), rtol=1e-8)

# Inductive lowering of the acceptor per added ligand that cancels the fall.
drop = brentq(lambda d: gain_numeric(equal(3, beta), gap - 2 * d) / 3
              - totals[0], 0.0, 1.0)
assert np.isclose(drop, totals[0] / 2, rtol=1e-8)

# Neglected effects, each switched on alone.
overlap, ligand_coupling, twist_deg, charging = 0.1, 0.1, 45.0, 2.0
with_overlap = np.array([gain_numeric(equal(n, beta), gap, overlap=overlap)
                         for n in counts])
with_ligand = np.array([gain_numeric(equal(n, beta), gap, ligand_coupling)
                        for n in counts])
twisted_beta = beta * np.cos(np.radians(twist_deg))
with_twist = np.array([gain_numeric(equal(n, twisted_beta), gap)
                       for n in counts])


def gain_charging(n, rise):
    """Mean-field gain when the acceptor rises by 'rise' eV per electron."""
    def energy(angle):
        s, c = np.sin(angle), np.cos(angle)
        population = 2 * s**2
        return (gap * population - 4 * np.sqrt(n) * beta * s * c
                + rise * population**2 / 2)
    result = minimize_scalar(energy, bounds=(0.0, np.pi / 4),
                             method="bounded", options={"xatol": 1e-10})
    return -result.fun


assert np.allclose([gain_charging(n, 0.0) for n in counts], totals, atol=1e-8)
with_charging = np.array([gain_charging(n, charging) for n in counts])
for modified in (with_overlap, with_ligand, with_twist, with_charging):
    assert np.all(np.diff(modified) > 0)
    assert np.all(np.diff(modified / counts) < 0)
    assert modified[2] < totals[2]

# Thermal twisting of one amide, the other two held coplanar.
boltzmann = constants.k / constants.e
angles = np.linspace(-np.pi / 2, np.pi / 2, 4001)
twist_cost = np.array([totals[2] - gain_numeric(
    [beta, beta, beta * np.cos(a)], gap) for a in angles])


def thermal_twist(temperature):
    weights = np.exp(-twist_cost / (boltzmann * temperature))
    weights /= weights.sum()
    return np.sum(weights * angles**2), np.sum(weights * twist_cost)


stiffness = beta**2 / roots[2]
cold = 20.0
# The quartic part of the twist energy leaves an error below one percent here.
assert np.isclose(thermal_twist(cold)[0], boltzmann * cold / (2 * stiffness),
                  rtol=0.01)
temperature = 350.0
mean_square, mean_cost = thermal_twist(temperature)

to_kj = constants.e * constants.N_A / 1000
print(f"gap = {gap:.1f} eV, beta = {beta:.1f} eV")
print(f"large-gap series converges up to n = {gap**2 / (4 * beta**2):.2f}")
for i, n in enumerate(counts):
    print(f"n = {n}: R = {roots[i]:.4f} eV")
    print(f"  total gain D = {totals[i]:.4f} eV = {totals[i]*to_kj:.1f} kJ/mol")
    print(f"  gain per ligand = {totals[i] / n:.4f} eV")
    print(f"  marginal gain = {marginal[i]:.4f} eV")
    print(f"  local exponent = {exponents[i]:.4f}")
    print(f"  acceptor population = {populations[i]:.4f} electrons")
    print(f"  pi bond order per ligand = {bond_orders[i]:.4f}")
    print(f"  zero gap: D = {degenerate[i]:.4f} eV, "
          f"per ligand {degenerate[i] / n:.4f} eV")
print(f"D3/D1 = {totals[2] / totals[0]:.4f}; sqrt(3) = {np.sqrt(3):.4f}")
print(f"fall per ligand, n=1 to 3 = {100*(1-totals[2]/(3*totals[0])):.2f} %")
print(f"three separate acceptors: D = {gain_unshared:.4f} eV")
print(f"gap for root law within 10 %, n=3 = {gap_90:.4f} eV")
print(f"inductive drop cancelling the fall = {drop:.4f} eV per added ligand")
print("neglected effects: D3, then per ligand for n = 1, 2, 3 (eV)")
for label, values in (
        (f"overlap {overlap:.1f}", with_overlap),
        (f"ligand coupling {ligand_coupling:.1f} eV", with_ligand),
        (f"twist {twist_deg:.0f} deg", with_twist),
        (f"level rise {charging:.1f} eV/electron", with_charging)):
    each = ", ".join(f"{v:.4f}" for v in values / counts)
    print(f"  {label}: {values[2]:.4f}; {each}")
print(f"temperature = {temperature:.0f} K, kT = {boltzmann*temperature:.4f} eV")
print(f"twist stiffness beta^2/R, n=3 = {stiffness:.4f} eV/rad^2")
print(f"rms thermal twist = {np.degrees(np.sqrt(mean_square)):.1f} deg")
print(f"mean thermal loss, one amide = {mean_cost:.4f} eV")
print(f"cost of turning one amide by 90 deg = {twist_cost[0]:.4f} eV")
print("checks complete")
```

Running it gives:

```
gap = 4.0 eV, beta = 1.0 eV
large-gap series converges up to n = 4.00
n = 1: R = 2.2361 eV
  total gain D = 0.4721 eV = 45.6 kJ/mol
  gain per ligand = 0.4721 eV
  marginal gain = 0.4721 eV
  local exponent = 0.9472
  acceptor population = 0.1056 electrons
  pi bond order per ligand = 0.4472
  zero gap: D = 2.0000 eV, per ligand 2.0000 eV
n = 2: R = 2.4495 eV
  total gain D = 0.8990 eV = 86.7 kJ/mol
  gain per ligand = 0.4495 eV
  marginal gain = 0.4268 eV
  local exponent = 0.9082
  acceptor population = 0.1835 electrons
  pi bond order per ligand = 0.4082
  zero gap: D = 2.8284 eV, per ligand 1.4142 eV
n = 3: R = 2.6458 eV
  total gain D = 1.2915 eV = 124.6 kJ/mol
  gain per ligand = 0.4305 eV
  marginal gain = 0.3925 eV
  local exponent = 0.8780
  acceptor population = 0.2441 electrons
  pi bond order per ligand = 0.3780
  zero gap: D = 3.4641 eV, per ligand 1.1547 eV
D3/D1 = 2.7354; sqrt(3) = 1.7321
fall per ligand, n=1 to 3 = 8.82 %
three separate acceptors: D = 1.4164 eV
gap for root law within 10 %, n=3 = 0.3657 eV
inductive drop cancelling the fall = 0.2361 eV per added ligand
neglected effects: D3, then per ligand for n = 1, 2, 3 (eV)
  overlap 0.1: 1.1620; 0.4521, 0.4160, 0.3873
  ligand coupling 0.1 eV: 1.2443; 0.4721, 0.4405, 0.4148
  twist 45 deg: 0.6904; 0.2426, 0.2361, 0.2301
  level rise 2.0 eV/electron: 1.2398; 0.4619, 0.4346, 0.4133
temperature = 350 K, kT = 0.0302 eV
twist stiffness beta^2/R, n=3 = 0.3780 eV/rad^2
rms thermal twist = 11.9 deg
mean thermal loss, one amide = 0.0157 eV
cost of turning one amide by 90 deg = 0.3925 eV
checks complete
```
